# Strong Stark Modulation at the Direct Edge of Indirect-Gap Germanium Wells

At a photon energy of 0.866 eV, a model germanium well stack absorbs with a coefficient of 117 cm$^{-1}$. A field of 10 V/µm raises this to 1314 cm$^{-1}$, a factor of 11. Yet the well has an indirect gap: electrons in its L valleys, even with the energy of one phonon added, lie 150 meV below the zone-centre (Γ) electron level that takes part in this absorption.

## The belief and its appeal

The belief is that an indirect fundamental gap rules out a strong quantum-confined Stark effect. Two arguments support it. First, absorption at an indirect edge needs a phonon and is weak, so moving that edge changes little. Second, an electron lifted to the Γ level soon scatters to the lower L valleys, which should spoil any sharp feature there.

The first argument is sound for the fundamental edge, but a modulator need not work at that edge. The second names a real cost, whose size must be calculated. What follows finds what the field does to the direct edge, and then what the L valleys do to it.

## Why the L valleys are dark without phonons

Take a well grown along (001), with $z$ the growth direction. Confinement and field break translation symmetry along $z$ only, so crystal momentum in the plane is still conserved, and the photon's own momentum is negligible. An L valley at $(\pi/a)(1,1,1)$, with $a$ the cubic lattice constant, has in-plane momentum $(\pi/a)(1,1)$. This is half of an in-plane reciprocal-lattice vector, so it is not equivalent to zero. A hole near Γ cannot be paired with an L electron by light alone.

A small lattice with its conduction minimum at the zone boundary tests this rule in a field. The lowest conduction state has zero optical strength to rounding error, while the bright state above it has 0.93 of the unit total. One set of random site energies, which imitate roughness, gives the lowest state a strength of 0.0036; the value varies widely from set to set. The rule therefore needs in-plane order.

The direct transition joins Γ envelopes $\psi_e(z)$ and $\psi_h(z)$. Its strength is the bulk interband strength times $|O|^2$, where $O=\langle\psi_e|\psi_h\rangle$.

## What the field does to the direct edge

Let both carriers be confined by hard walls at $z=\pm L/2$, with parabolic, isotropic masses $m_e$ and $m_h$. Excitons are left out. A field $F$ gives the potential energy $s\,eFz$, with $e>0$, $s=+1$ for the electron and $s=-1$ for the hole.

With $u=z/L$, the unperturbed ground state is $\psi_0=\sqrt{2/L}\cos\pi u$. Its first-order energy change vanishes because $z$ is odd. The first-order correction $\chi$ to the state obeys

$$(H_0-E_0)\chi=-s\,eFz\,\psi_0 .$$

For either carrier, of mass $m$, write $\chi=s\,(m eFL^3/\hbar^2)\,L^{-1/2}g(u)$. Since $H_0-E_0=(\hbar^2/mL^2)(-\tfrac12\partial_u^2-\tfrac12\pi^2)$, both sides carry a factor $eFL\,L^{-1/2}$, and there remains

$$g''+\pi^2g=2\sqrt2\,u\cos\pi u,\qquad g(\pm\tfrac12)=0 .$$

Try $g=au^2\sin\pi u+bu\cos\pi u+c\sin\pi u$, with $a,b,c$ now numbers. The operator $\partial_u^2+\pi^2$ turns the first term into $a(2\sin\pi u+4\pi u\cos\pi u)$, the second into $-2\pi b\sin\pi u$, and the third into zero. Hence $a=1/(\sqrt2\,\pi)$ and $b=a/\pi$. The walls require $c=-a/4$:

$$g=\frac{1}{\sqrt2\,\pi}\left[(u^2-\tfrac14)\sin\pi u+\frac u\pi\cos\pi u\right].$$

The integrals needed, all from $-\tfrac12$ to $\tfrac12$, follow from one another by parts:

$$\int u\sin2\pi u\,du=\frac1{2\pi},\qquad \int u^2\cos2\pi u\,du=-\frac1{2\pi^2},$$

$$\int u^3\sin2\pi u\,du=\frac1{8\pi}-\frac3{4\pi^3},\qquad \int u^4\cos2\pi u\,du=-\frac1{4\pi^2}+\frac3{2\pi^4}.$$

The second-order energy is $\langle\psi_0|s\,eFz|\chi\rangle$. The sign $s$ appears twice and drops out, so both levels move down in their own energy scales. The remaining integral is

$$\int\sqrt2\,u\cos(\pi u)\,g\,du=\frac1\pi\left[\frac12\left(-\frac{3}{4\pi^3}\right)+\frac1{2\pi}\left(\frac1{12}-\frac1{2\pi^2}\right)\right]=\frac{\pi^2-15}{24\pi^4}.$$

The first term uses $\int(u^3-u/4)\sin2\pi u\,du=-3/(4\pi^3)$, and the second uses $\cos^2\pi u=(1+\cos2\pi u)/2$. Adding the two carriers gives the shift of the direct edge,

$$\Delta E=-C\,\frac{(m_e+m_h)e^2F^2L^4}{\hbar^2},\qquad C=\frac{15-\pi^2}{24\pi^4}=0.002195 .$$

The field also pulls the carriers apart. To second order in $F$, each normalized state overlaps $\psi_0$ by $1-\tfrac12\|\chi\|^2$, so

$$O=1-\tfrac12\|\chi_e\|^2-\tfrac12\|\chi_h\|^2+\langle\chi_e|\chi_h\rangle=1-\tfrac12\|\chi_e-\chi_h\|^2 .$$

The second-order parts of the states, chosen orthogonal to $\psi_0$, do not enter at this order. Since $s$ differs for the two carriers, their masses add in $\chi_e-\chi_h$. Squaring $O$ gives

$$|O|^2=1-K\,\frac{(m_e+m_h)^2e^2F^2L^6}{\hbar^4},\qquad K=\int g^2du .$$

The three parts of $g^2$, without the common factor $1/(2\pi^2)$, integrate as follows. The squared sine term gives $\tfrac12[\tfrac1{30}-\tfrac3{2\pi^4}]$, the cross term $-\tfrac3{4\pi^4}$, and the squared cosine term $\tfrac1{24\pi^2}-\tfrac1{4\pi^4}$. Thus

$$K=\frac1{2\pi^2}\left[\frac1{60}+\frac1{24\pi^2}-\frac7{4\pi^4}\right]=1.481\times10^{-4}.$$

No L-valley quantity occurs in either law.

The example uses round values: $L=12$ nm, $m_e=0.04\,m_0$ and $m_h=0.25\,m_0$, with $m_0$ the free-electron mass. The hole value is of the size of the germanium heavy-hole mass along the growth axis (about $0.20\,m_0$); in the plane the real mass is much lighter. At 0.5 V/µm the quadratic law gives a shift of $-0.0433$ meV, and numerical levels agree. Scaling by $(10/0.5)^2=400$ gives $-17.3$ meV at 10 V/µm, where the numerical shift is $-14.8$ meV.

The law overshoots because the field is no longer a small perturbation. The potential drop across the well is $eFL=120$ meV, against a hole spacing of $3\times10.45\approx31$ meV between its first two levels. In the limit of very strong field, a carrier sits against one wall in a layer of thickness $\ell$ fixed by $\hbar^2/(m\ell^2)\sim eF\ell$. Its energy is then $-eFL/2$ plus a term growing as $F^{2/3}$, so the shift tends towards a linear law. The numerical values are used below.

At 10 V/µm the hole supplies 12.4 meV of the shift and the electron 2.4 meV, while $|O|^2$ falls to 0.643. Between hard walls, the edge has moved well and kept nearly two thirds of its strength. Real barriers are finite, and the 120 meV drop exceeds a typical heavy-hole offset of about 0.1 eV in Ge/SiGe wells. With offsets of 0.4 eV for the electron and 0.1 eV for the hole and the same masses, 10 V/µm gives a shift near $-30$ meV and $|O|^2$ near one third, while 5 V/µm already gives about $-9$ meV and 0.66. A field of 10 V/µm, or 100 kV/cm, is also of the order of the breakdown field of bulk germanium.

## How strong the direct edge is

Let the light be polarized in the plane, with vector potential amplitude $A_0$ and angular frequency $\omega$. The absorbing part of the coupling has amplitude $(eA_0/2m_0)p_x$. For heavy holes, each of the two spin transitions has $|p_x|^2=P^2/2$, so they sum to $P^2=m_0E_p/2$, where $E_p$ is the Kane energy.

With reduced mass $\mu=m_em_h/(m_e+m_h)$, the number of pair states per area and energy, for one spin, is

$$\int\frac{d^2k}{(2\pi)^2}\,\delta\!\left(\frac{\hbar^2k^2}{2\mu}-E\right)=\frac{\mu}{2\pi\hbar^2},$$

which is constant for $E>0$. The golden-rule rate per area, divided by the photon flux $\tfrac12n\epsilon_0c\,\omega A_0^2/\hbar$ in a medium of index $n$, is the absorbed fraction per well:

$$A=\frac{2\pi}{\hbar}\,\frac{e^2A_0^2}{4m_0^2}\,\frac{m_0E_p}{2}\,|O|^2\,\frac{\mu}{2\pi\hbar^2}\,\frac{2\hbar}{n\epsilon_0c\,\omega A_0^2}
=\frac{\pi\alpha_{\rm fs}E_p\,\mu\,|O|^2}{m_0\,n\,\hbar\omega}.$$

The last form uses $e^2=4\pi\epsilon_0\hbar c\,\alpha_{\rm fs}$, with $\alpha_{\rm fs}$ the fine-structure constant. For $E_p=25$ eV, $n=4$, $\mu=0.0345\,m_0$ and $\hbar\omega=0.866$ eV, the full step with $|O|^2=1$ is $A=0.00571$. One well per 25 nm makes this 2283 cm$^{-1}$. The isotropic hole mass makes this too large: the in-plane heavy-hole mass in such a germanium well is about 0.07 to $0.10\,m_0$, which gives a step of roughly 1700 to 1900 cm$^{-1}$. The absorption coefficients below scale with the step, while the on/off ratios change little. An explicit sum over in-plane states tests the step formula.

## What the L valleys do to it

Consider one bright Γ state $|b\rangle$, with energy taken as zero. It is coupled by $V$ to dark states of energy $\varepsilon$ and density $\rho$, each an L electron plus an emitted phonon. The bright component $G$ of the solution of $(x-H)|\phi\rangle=|b\rangle$ obeys

$$xG-\sum_\varepsilon Vc_\varepsilon=1,\qquad (x-\varepsilon)c_\varepsilon=VG ,$$

where $c_\varepsilon$ are the dark components. Eliminating these gives $G=1/[x-\sum V^2/(x-\varepsilon)]$. With $x\to x+i0$, a flat continuum turns the sum into a real level shift, absorbed here into the level energy, and an imaginary part $-i\pi V^2\rho=-i\gamma/2$. The optical strength per unit energy is therefore

$$-\frac1\pi\,{\rm Im}\,G=\frac{\gamma}{2\pi}\,\frac1{x^2+\gamma^2/4},\qquad \gamma=2\pi V^2\rho .$$

The amplitude of $|b\rangle$ decays as $e^{-\gamma t/2\hbar}$ and its population as $e^{-\gamma t/\hbar}$, so $\gamma=\hbar/\tau$ for a scattering time $\tau$. By completeness, the strengths of all eigenstates on $|b\rangle$ add to one: the dark states spread the strength and do not remove it. For $\tau=200$ fs, $\gamma=3.29$ meV. Diagonalization with a finite continuum puts 0.902 of the strength within 10 meV of the level, where the formula gives 0.896. The decay time and the tail are tested as well.

The sum over in-plane momentum comes next. Let $\delta$ be the direct edge minus the photon energy. A pair with in-plane energy $E$ then has $x=-(\delta+E)$, and because the density of pairs is constant, the step is multiplied by

$$S=\int_0^{E_m}\frac{\gamma}{2\pi}\frac{dE}{(E+\delta)^2+\gamma^2/4}
=\frac1\pi\left[\arctan\frac{2(\delta+E_m)}\gamma-\arctan\frac{2\delta}\gamma\right].$$

The upper limit comes from energy conservation. Let the Γ electron level lie $D$ above the L edge plus one phonon. The hole keeps its kinetic energy $T_h=\hbar^2k^2/2m_h$ during the scattering, so an L state can be reached only if $T_h<D-\delta$. Since $E=(m_h/\mu)T_h$ and $m_h/\mu=1+m_h/m_e$, the limit is $E_m=(1+m_h/m_e)(D-\delta)$.

Above the edge by several $\gamma$, $S$ is close to one and the direct step survives. Below the edge by several $\gamma$, $\arctan y\approx\pi/2-1/y$ gives

$$S\approx\frac{\gamma}{2\pi}\left[\frac1\delta-\frac1{\delta+E_m}\right].$$

This is the phonon-assisted indirect absorption. Light creates a virtual Γ electron, missing its energy by $E+\delta$, and a phonon carries it to L; the squared energy denominator is the one in the integral for $S$. As $\delta$ approaches $D$, $E_m$ goes to zero and the absorption vanishes linearly, as $(\gamma/2\pi)E_m/D^2$. In this model, the broadening of the direct edge and the indirect background below it are two results of one coupling.

## Reading the numbers

With a direct bulk gap of 0.80 eV, the confined edge lies at 0.8757 eV. The photon is placed 10 meV below it. Without field, $S=0.0514$, so the absorption is $2283\times0.0514\approx117$ cm$^{-1}$. At 10 V/µm the edge moves past the photon: $\delta=10.00-14.81=-4.81$ meV and $S=0.895$. The absorption becomes

$$2283\times0.643\times0.895\approx1314\ {\rm cm^{-1}} .$$

A quadrature that keeps the energy-dependent level shift confirms both values of $S$. The separation $D=150$ meV was held fixed as the field changed. This matters little, since $E_m$ is about 1 eV and its term in the tail formula is about one hundredth of the first.

A twin well without coupling to L isolates the cost of the indirect gap. It has the same shift and overlap but an ideal step, so its absorption changes from zero to 1469 cm$^{-1}$. With the L valleys the change is $1314-117=1197$ cm$^{-1}$, or 81% of the twin's. At this photon energy the lower valleys take about a fifth of the modulation; the share changes with the detuning.

The background falls with distance from the edge: 23 cm$^{-1}$ at 50 meV below and about 10 cm$^{-1}$ at 100 meV below. These figures cover one channel, through the lowest Γ electron and hole subbands with phonon emission. Phonon absorption, other subbands and scattering of the hole are left out, so the total background may be larger. If a further field-independent background of 1000 cm$^{-1}$ were present, the change would still be 1197 cm$^{-1}$, but the on/off ratio would fall to $2314/1117\approx2.1$. Such a background lowers the ratio and adds loss, but it leaves the change in the absorption coefficient as it was.

## When fast scattering spoils the effect

Near the direct edge, a large on/off ratio needs a Stark shift several times $\gamma$, and a shifted edge that passes the photon energy or comes much closer to it than the zero-field detuning; in the tail the ratio is about $|O|^2$ times the ratio of the two detunings. A large change in absorption needs the edge to come within about $\gamma$ of the photon energy or to pass it. Close to the indirect edge the ratio can also be large, because the zero-field absorption vanishes there, but in this example the absorption is then only a few cm$^{-1}$ even with the field on. Shorter scattering times, with the same shift and photon energy, show the failure:

- $\tau=100$ fs, $\gamma=6.6$ meV: on/off ratio 5.2
- $\tau=50$ fs, $\gamma=13$ meV: ratio 2.5
- $\tau=20$ fs, $\gamma=33$ meV: ratio 1.2

When $\gamma$ far exceeds both detunings but stays far below $D$, both values of $S$ tend to one half. The ratio then tends to $|O|^2=0.64$: the field merely weakens the absorption. The times listed above do not reach this limit: at 20 fs a small rise remains. With a detuning of 10 meV and $D=150$ meV there is little room for it: the ratio falls below one between $\gamma=40$ and 50 meV and is still 0.84 at $\gamma=75$ meV.

Two other conditions matter. The Γ electron must be confined in the same layer as the hole, as the hard walls ensure here; otherwise the shift and overlap laws do not apply. For a large on/off ratio, the background near the direct edge must also be small. The estimate made here takes $\gamma$ as constant over 150 meV, which is a model assumption, and it should not be carried over to a material whose direct edge lies electronvolts above its indirect one.

The ratio of 11 is not a device prediction; with the finite barriers quoted above it is about 6 at the same field and detuning. Layer fluctuations, which broaden the edge, and excitons, which add a peak to it, are both absent. What the calculation refutes is the inference from the order of the valleys to a weak effect. That order decides where the electron ends up after absorption, and it opens the scattering that broadens the direct edge. The strength of the modulation depends on the Γ overlap, the Stark shift and the scattering width, together with the background. The numerical output gives the intermediate fields and the checks.

## Computed values

```
electron mass, hole mass: 0.04, 0.25 m0; reduced 0.03448 m0
well width, period: 12.0, 25.0 nm
direct gap, Kane energy: 0.8, 25.0 eV; index 4.0
scattering time: 200 fs; width gamma 3.291 meV
D, Gamma level above L edge plus phonon: 150 meV
lattice: strength of lowest (dark) state 6e-32
lattice: strength of bright state 0.9291
lattice: bright minus lowest 0.2000 model units
lattice: lowest-state strength with roughness 3.6e-03
constants: C = 2.194523e-03, K = 1.480765e-04
0.5 V/um shift: numeric -0.04327, law -0.04330 meV
0.5 V/um overlap loss: numeric 0.001598, law 0.001601
zero-field electron, hole level: 65.28, 10.45 meV
zero-field direct edge: 0.8757 eV
photon energy: 0.8657 eV = 1432 nm
F  0.0 V/um: electron shift 0.00, hole shift 0.00, total 0.00 meV, overlap^2 1.0000
F  2.5 V/um: electron shift -0.15, hole shift -0.92, total -1.07 meV, overlap^2 0.9621
F  5.0 V/um: electron shift -0.60, hole shift -3.52, total -4.12 meV, overlap^2 0.8681
F  7.5 V/um: electron shift -1.34, hole shift -7.47, total -8.81 meV, overlap^2 0.7540
F 10.0 V/um: electron shift -2.37, hole shift -12.44, total -14.81 meV, overlap^2 0.6434
quadratic law at 10.0 V/um: -17.32 meV
box sum, step law (60 meV above edge): 0.00528, 0.00528 per well
line weight within 10 meV: numeric 0.9024, law 0.8962
tail weight 10-30 meV below: numeric 0.0347, law 0.0345
survival after tau: 0.3707; exp(-1) 0.3679
full step at photon energy: 0.00571 per well, 2283 cm^-1
detuning off, on: 10.00, -4.81 meV
S off: formula 0.0514, quadrature 0.0516
S on: formula 0.8946, quadrature 0.8947
absorption off, on: 117, 1314 cm^-1
on/off ratio: 11.20
change with L, without L: 1197, 1469 cm^-1; ratio 0.815
zero-field background 50 meV below edge: S 0.00980, 23.4 cm^-1
zero-field background 100 meV below edge: S 0.00410, 10.5 cm^-1
tau 200 fs: gamma 3.29 meV, on/off ratio 11.20
tau 100 fs: gamma 6.58 meV, on/off ratio 5.19
tau 50 fs: gamma 13.16 meV, on/off ratio 2.45
tau 20 fs: gamma 32.91 meV, on/off ratio 1.17
```
